# Dynamical quadrupoles and the long-wave optical electron-phonon coupling in silicon: a numerical check

```python
"""Dynamical quadrupoles and optical-phonon coupling in a silicon-like crystal.

Result under test: for relative sublattice displacement w = u_A - u_B and q -> 0,
    g = D0.w + DQ * p.w,   p = (ny*nz, nz*nx, nx*ny),   DQ = e Q/(eps0 eps Omega)
n: direction of q; Q: dynamical quadrupole (e nm); eps: clamped-ion dielectric
constant; Omega: primitive-cell volume; D0: band shift per uniform displacement.
Model: sp3s* tight binding, neutral atoms, Gaussian atomic charges, Hartree response.
Units: nm, eV. All model parameters are rough values in the regime of silicon, but
the model's conduction band at L and across the valley axis is unlike silicon's.
"""
import numpy as np
from functools import lru_cache
from scipy import constants as sc

# ---------------------------------------------------------------- model
a = 0.543
sigma = 0.09                      # Gaussian charge width
ONSITE = np.array([-4.2, 1.7, 1.7, 1.7, 6.7])       # s, px, py, pz, s*
SS, SP, PPS, PPP, XP = -2.08, 2.48, 2.72, -0.72, 2.33
omega_cell = a**3 / 4
PREF = sc.e / sc.epsilon_0 * 1e9 / omega_cell       # e^2/(eps0 Omega), eV/nm^2
BONDS = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1.]])
D_BOND = np.linalg.norm(BONDS[0])
LATT = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.]])
RECIP = 2 * np.pi * np.linalg.inv(LATT).T
TAU = np.array([[0, 0, 0], BONDS[0]])
OCC = np.array([1.] * 4 + [0.] * 6)


def hop(b):
    """Two-centre hopping matrix from atom A to atom B at separation b."""
    d = np.linalg.norm(b)
    l = b / d
    t = np.zeros((5, 5))
    t[0, 0] = SS
    t[0, 1:4], t[1:4, 0] = SP * l, -SP * l
    t[4, 1:4], t[1:4, 4] = XP * l, -XP * l
    t[1:4, 1:4] = (PPS - PPP) * np.outer(l, l) + PPP * np.eye(3)
    return t * (D_BOND / d)**2


HOPS = np.array([hop(b) for b in BONDS])
STEP = 1e-5
GRAD = np.array([[(hop(b + STEP * e) - hop(b - STEP * e)) / (2 * STEP)
                  for e in np.eye(3)] for b in BONDS])


def bloch(k, hops=HOPS):
    phase = np.exp(1j * k @ BONDS.T)
    off = np.einsum('nb,bij->nij', phase, hops)
    h = np.zeros((len(k), 10, 10), complex)
    h[:, :5, 5:] = off
    h[:, 5:, :5] = off.conj().transpose(0, 2, 1)
    h[:, np.arange(10), np.arange(10)] = np.tile(ONSITE, 2)
    return h


def vertex(k, q):
    """<k+q|dH|k> for unit u_A (3), u_B (3), and site potentials on A, B."""
    p0 = np.exp(1j * k @ BONDS.T)
    p1 = np.exp(1j * (k + q) @ BONDS.T)
    v = np.zeros((len(k), 8, 10, 10), complex)
    v[:, 0:3, :5, 5:] = -np.einsum('nb,bcij->ncij', p0, GRAD)
    v[:, 3:6, :5, 5:] = np.einsum('nb,bcij->ncij', p1, GRAD)
    v[:, 0:3, 5:, :5] = -np.einsum('nb,bcij->ncji', p1.conj(), GRAD)
    v[:, 3:6, 5:, :5] = np.einsum('nb,bcij->ncji', p0.conj(), GRAD)
    for i in range(5):
        v[:, 6, i, i] = 1
        v[:, 7, 5 + i, 5 + i] = 1
    return v


@lru_cache(maxsize=None)
def mesh_states(n):
    f = np.array([(i, j, l) for i in range(n) for j in range(n)
                  for l in range(n)]) / n
    k = f @ RECIP
    e, c = np.linalg.eigh(bloch(k))
    return k, e, c


def response(n, q):
    """Electron number on A and B per unit perturbation, without Coulomb feedback."""
    k, e0, c0 = mesh_states(n)
    e1, c1 = np.linalg.eigh(bloch(k + q))
    m = c1.conj().transpose(0, 2, 1)[:, None] @ vertex(k, q) @ c0[:, None]
    df = np.broadcast_to(OCC[None, :] - OCC[:, None], (len(k), 10, 10))
    den = e0[:, None, :] - e1[:, :, None]
    factor = np.divide(df, den, out=np.zeros_like(den), where=df != 0)
    m *= factor[:, None]
    diag = ((c1[:, None] @ m) * c0.conj()[:, None]).sum(-1).mean(0)   # (8, 10)
    return 2 * diag.reshape(8, 2, 5).sum(-1).T


GI = np.array([(i, j, l) for i in range(-6, 7) for j in range(-6, 7)
               for l in range(-6, 7)])
GV = GI @ RECIP
NONZERO = np.any(GI != 0, axis=1)


def coulomb(q, drop_macro=False):
    """Interaction between sublattice charges; optionally without its G=0 term."""
    g = GV[NONZERO] if drop_macro else GV
    k2 = ((g + q)**2).sum(1)
    v = PREF * np.exp(-k2 * sigma**2) / k2
    x = (v * np.exp(1j * g @ (TAU[0] - TAU[1]))).sum()
    return np.array([[v.sum(), x], [np.conj(x), v.sum()]])


def fields(q, n):
    """Zero-field charge, dielectric constant, full self-consistent site potential."""
    r = response(n, q)
    bare, chi = r[:, :6], r[:, 6:]
    w_all, w_short = coulomb(q), coulomb(q, True)
    short = np.eye(2) - chi @ w_short
    charge = np.linalg.solve(short, bare).sum(0)
    macro = np.linalg.solve(short, chi.sum(1)).sum().real
    eps = 1 - PREF / (q @ q) * macro
    site = w_all @ np.linalg.solve(np.eye(2) - chi @ w_all, bare)
    return charge, eps, site


def coupling(k, q, site):
    """Lowest conduction band: full <k+q/2|dH|k-q/2> per unit w, three components."""
    start = (k - q / 2)[None]
    c0 = np.linalg.eigh(bloch(start))[1][0][:, 4]
    c1 = np.linalg.eigh(bloch(start + q))[1][0][:, 4]
    v = vertex(start, q)[0, :6]
    g = np.array([c1.conj() @ (v[p] @ c0 + np.repeat(site[:, p], 5) * c0)
                  for p in range(6)])
    overlap = c1.conj() @ c0
    return (g[:3] - g[3:]) / 2 * overlap.conj() / abs(overlap)


def frozen_shift(k):
    """Band-energy derivative for a uniform relative displacement w."""
    out, h = [], 1e-4
    for e in np.eye(3):
        en = [np.linalg.eigvalsh(bloch(k[None], np.array(
            [hop(b - s * h * e) for b in BONDS])))[0, 4] for s in (1, -1)]
        out.append((en[0] - en[1]) / (2 * h))
    return np.array(out)


def pvec(n):
    return np.stack([n[..., 1] * n[..., 2], n[..., 2] * n[..., 0],
                     n[..., 0] * n[..., 1]], axis=-1)


# ------------------- self-consistent supercell with one displaced atom
NS = 3
cells = [(i, j, l) for i in range(NS) for j in range(NS) for l in range(NS)]
index = {c: i for i, c in enumerate(cells)}
pos = np.array([np.array(c) @ LATT + t for c in cells for t in TAU])
shifts = np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [0, 0, 1]])
w_real = np.zeros((len(pos), len(pos)))
for c in cells:
    qc = np.array(c) / NS @ RECIP
    ph = np.exp(1j * pos @ qc)
    wq = np.tile(coulomb(qc, drop_macro=(c == (0, 0, 0))), (len(cells),) * 2)
    w_real += (wq * np.outer(ph, ph.conj())).real / len(cells)


def supercell_charges(u):
    h = np.diag(np.tile(ONSITE, len(pos)))
    for c in cells:
        i = 2 * index[c]
        for b, s in zip(BONDS, shifts):
            j = 2 * index[tuple(int(x) for x in (np.array(c) - s) % NS)] + 1
            t = hop(b - u) if c == (0, 0, 0) else hop(b)
            h[5*i:5*i+5, 5*j:5*j+5] += t
            h[5*j:5*j+5, 5*i:5*i+5] += t.T
    dn = np.zeros(len(pos))
    for _ in range(90):
        vec = np.linalg.eigh(h + np.diag(np.repeat(w_real @ dn, 5)))[1]
        new = 2 * (vec[:, :4*len(cells)]**2).sum(1).reshape(-1, 5).sum(1) - 4
        residual = abs(new - dn).max()
        dn = dn + 0.15 * (new - dn)
    assert residual < 1e-7, residual
    return dn


du = 2e-4
ux = np.array([du, 0, 0])
dn_du = (supercell_charges(ux) - supercell_charges(-ux)) / (2 * du)
super_err, super_size = 0.0, 0.0
for frac in [(1, 0, 0), (1, 2, 0)]:
    qc = np.array(frac) / NS @ RECIP
    direct = (np.exp(-1j * pos @ qc) * dn_du).reshape(-1, 2).sum(0)
    r = response(NS, qc)
    linear = np.linalg.solve(np.eye(2) - r[:, 6:] @ coulomb(qc), r[:, 0])
    super_err = max(super_err, abs(direct - linear).max())
    super_size = max(super_size, abs(direct).max())
assert super_size > 1e-2
assert super_err < 1e-3 * super_size, (super_err, super_size)

# ------------------- long-wave limit from the full response
MESH, Q0 = 14, 0.01
_, e_mesh, _ = mesh_states(MESH)
gap = e_mesh[:, 4].min() - e_mesh[:, 3].max()
assert gap > 0.3, gap
xs = np.linspace(0.5, 0.98, 97)
line = np.outer(xs, [2 * np.pi / a, 0, 0])
x_valley = xs[np.argmin(np.linalg.eigvalsh(bloch(line))[:, 4])]
k_delta = np.array([x_valley * 2 * np.pi / a, 0, 0])
k_L = np.pi / a * np.ones(3)
d0_delta, d0_L = frozen_shift(k_delta), frozen_shift(k_L)

dirs = {'110': (1, 1, 0), '100': (1, 0, 0), '111': (1, 1, 1),
        '1-11': (1, -1, 1), '123': (1, 2, 3)}
unit = {s: np.array(v) / np.linalg.norm(v) for s, v in dirs.items()}
data = {s: fields(Q0 * n, MESH) for s, n in unit.items()}
n110 = unit['110']
quad = data['110'][0][2].real / (Q0**2 * n110[0] * n110[1])
eps = data['110'][1]
DQ = PREF * quad / eps
assert eps > 1 and abs(DQ) > 0.2, (eps, DQ)

born_max, limit, err_delta, err_L = 0.0, {}, 0.0, 0.0
for s, n in unit.items():
    charge, eps_n, site = data[s]
    born_max = max(born_max, abs(charge.imag).max() / Q0)
    tensor = charge.real / Q0**2
    assert np.allclose(tensor[:3], quad * pvec(n), atol=5e-3 * abs(quad)), s
    assert np.allclose(tensor[3:], -quad * pvec(n), atol=5e-3 * abs(quad)), s
    assert abs(eps_n / eps - 1) < 2e-3, (s, eps_n)
    q = Q0 * n
    both = []
    for k, d0 in ((k_delta, d0_delta), (k_L, d0_L)):
        g = (coupling(k, q, site) + coupling(k, -q, site.conj())) / 2
        both.append((g, abs(g - d0 - DQ * pvec(n)).max()))
    limit[s] = np.linalg.norm(both[0][0])
    err_delta, err_L = max(err_delta, both[0][1]), max(err_L, both[1][1])
assert born_max < 1e-3, born_max
assert abs(d0_delta).max() < 1e-3 and abs(d0_L).max() > 0.1, (d0_delta, d0_L)
assert err_delta < 0.01 * abs(DQ) + 0.02, err_delta
assert err_L < 0.01 * abs(DQ) + 0.02, err_L

# the limit is finite: halving q leaves the potential unchanged
v_full = data['111'][2][:, 0].mean().real
v_half = fields(Q0 / 2 * unit['111'], MESH)[2][:, 0].mean().real
assert abs(v_half / v_full - 1) < 0.01, (v_half, v_full)

ch12, eps12, _ = fields(Q0 * n110, 12)
quad12 = ch12[2].real / (Q0**2 * n110[0] * n110[1])
assert abs(quad12 / quad - 1) < 0.05 and abs(eps12 / eps - 1) < 0.05, (quad12, eps12)

# ------------------- phonon matrix elements and emission rate
hw, mass_u, temp, e_el = 0.063, 28.0, 300.0, 0.10
m_long, m_trans = 0.92, 0.19
m_dos = (m_long * m_trans**2)**(1 / 3)
h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18           # eV nm^2
amp2 = 2 * h2m * sc.m_e / (mass_u * sc.atomic_mass) / hw  # hbar/(M omega), nm^2
kT = sc.k * temp / sc.e
n_ph = 1 / np.expm1(hw / kT)


def dos(e):
    return (m_dos / h2m)**1.5 * np.sqrt(e) / (4 * np.pi**2)


z, wz = np.polynomial.legendre.leggauss(60)
phi = 2 * np.pi * np.arange(120) / 120
zz, pp = np.meshgrid(z, phi, indexing='ij')
sph = np.stack([np.sqrt(1 - zz**2) * np.cos(pp),
                np.sqrt(1 - zz**2) * np.sin(pp), zz], axis=-1)
wt = np.repeat(wz[:, None] / 2 / 120, 120, axis=1)
p2_iso = (wt * (pvec(sph)**2).sum(-1)).sum()
assert abs(p2_iso - 1 / 5) < 1e-10
stretched = sph * np.sqrt([m_long, m_trans, m_trans])
stretched /= np.linalg.norm(stretched, axis=-1, keepdims=True)
p2_aniso = (wt * (pvec(stretched)**2).sum(-1)).sum()

e_fin = e_el - hw
golden = 2 * np.pi / (sc.hbar / sc.e) * DQ**2 * amp2 * (n_ph + 1) * omega_cell
rate = golden * dos(e_fin) / 5
k_in, k_out = np.sqrt(m_dos * np.array([e_el, e_fin]) / h2m)

# same rate by random sampling of initial directions and final states
rng = np.random.default_rng(7)
ns = 1_000_000
v1, v2 = rng.normal(size=(ns, 3)), rng.normal(size=(ns, 3))
v1 *= k_in / np.linalg.norm(v1, axis=1, keepdims=True)
k_max = np.sqrt(m_dos * 0.09 / h2m)
rad = k_max * rng.random(ns)**(1 / 3)
v2 *= (rad / np.linalg.norm(v2, axis=1))[:, None]
dq = v1 - v2
dq /= np.linalg.norm(dq, axis=1, keepdims=True)
width = 0.002
delta = np.exp(-(h2m / m_dos * rad**2 - e_fin)**2 / (2 * width**2))
delta /= width * np.sqrt(2 * np.pi)
volume = 4 * np.pi * k_max**3 / 3 / (2 * np.pi)**3
rate_mc = golden * volume * ((pvec(dq)**2).sum(1) * delta).mean()
assert abs(rate_mc / rate - 1) < 0.04, (rate_mc, rate)

# ------------------- size of neglected effects
q_typ = np.sqrt(k_in**2 + k_out**2)
finite = {}
for s in ('111', '110', '100'):
    q = q_typ * unit[s]
    finite[s] = np.linalg.norm(coupling(k_delta, q, fields(q, MESH)[2]))
n_free = 1e17 * 1e-21                                  # nm^-3
kappa = np.sqrt(PREF * omega_cell * n_free / (eps * kT))
screen = (q_typ**2 / (q_typ**2 + kappa**2))**2
shift = PREF * quad**2 * q_typ**2 / 3 / eps * amp2

print(f"lattice constant (input)          {a:.3f} nm")
print(f"primitive-cell volume             {omega_cell:.5f} nm^3")
print(f"charge width (input)              {sigma:.3f} nm")
print(f"onsite s, p, s* (input)           {ONSITE[0]}, {ONSITE[1]}, {ONSITE[4]} eV")
print(f"hoppings ss,sp,pps,ppp,s*p        {SS}, {SP}, {PPS}, {PPP}, {XP} eV")
print(f"model band gap on mesh            {gap:.3f} eV")
print(f"valley position on Delta          {x_valley:.3f} x 2pi/a")
print(f"supercell vs linear response      {super_err:.1e} of {super_size:.2f} 1/nm")
print(f"largest apparent Born charge      {born_max:.1e} e")
print(f"dynamical quadrupole Q            {quad:.4f} e nm")
print(f"Q on coarser k mesh               {quad12:.4f} e nm")
print(f"dielectric constant               {eps:.3f}")
print(f"dielectric constant, coarser mesh {eps12:.3f}")
print(f"DQ                                {DQ:.3f} eV/nm = {DQ*1e7:.3e} eV/cm")
print(f"analytic D0 at Delta, largest     {abs(d0_delta).max():.1e} eV/nm")
print(f"analytic D0 at L (x,y,z)          {d0_L[0]:.3f}, {d0_L[1]:.3f}, {d0_L[2]:.3f} eV/nm")
print(f"test wavevector                   {Q0:.3f} 1/nm")
for s, n in unit.items():
    print(f"[{s}] full, law at Delta  {limit[s]:.4f}, "
          f"{abs(DQ)*np.linalg.norm(pvec(n)):.4f} eV/nm")
print(f"largest deviation, Delta and L    {err_delta:.1e}, {err_L:.1e} eV/nm")
print(f"potential ratio, q/2 to q         {v_half/v_full:.6f}")
print(f"phonon energy, mass (inputs)      {hw*1e3:.0f} meV, {mass_u:.0f} u")
print(f"relative amplitude per cell       {np.sqrt(amp2)*1e3:.3f} pm")
for s in ('100', '110', '111'):
    p = pvec(unit[s])
    g_tot = abs(DQ) * np.linalg.norm(p) * np.sqrt(amp2) * 1e3
    g_lo = abs(DQ * (p @ unit[s])) * np.sqrt(amp2) * 1e3
    print(f"[{s}] g all modes, LO only   {g_tot:.3f}, {g_lo:.3f} meV")
print(f"silicon masses long., trans., DOS {m_long}, {m_trans}, {m_dos:.3f} m_e")
print(f"electron energy, temperature      {e_el:.2f} eV, {temp:.0f} K")
print(f"phonon occupation                 {n_ph:.4f}")
print(f"emission rate, formula            {rate:.3e} 1/s")
print(f"emission rate, sampled            {rate_mc:.3e} 1/s")
print(f"emission q (isotropic mass): min, typical, max  {k_in-k_out:.3f}, {q_typ:.3f}, {k_in+k_out:.3f} 1/nm")
for s in ('100', '110', '111'):
    print(f"[{s}] coupling at typical q    {finite[s]:.3f} eV/nm")
print(f"mean p^2: isotropic, real masses  {p2_iso:.4f}, {p2_aniso:.4f}")
print(f"screening wavevector, 1e17 cm^-3  {kappa:.4f} 1/nm")
print(f"rate factor, classical small-q screening (overstates loss)  {screen:.4f}")
print(f"quadrupole phonon shift, [111]    {shift*1e3:.5f} meV at typical q")
print("ALL CHECKS PASSED")
```

Printed output:

```
lattice constant (input)          0.543 nm
primitive-cell volume             0.04003 nm^3
charge width (input)              0.090 nm
onsite s, p, s* (input)           -4.2, 1.7, 6.7 eV
hoppings ss,sp,pps,ppp,s*p        -2.08, 2.48, 2.72, -0.72, 2.33 eV
model band gap on mesh            1.170 eV
valley position on Delta          0.730 x 2pi/a
supercell vs linear response      1.5e-06 of 0.93 1/nm
largest apparent Born charge      7.3e-07 e
dynamical quadrupole Q            0.2892 e nm
Q on coarser k mesh               0.2893 e nm
dielectric constant               7.216
dielectric constant, coarser mesh 7.217
DQ                                18.121 eV/nm = 1.812e+08 eV/cm
analytic D0 at Delta, largest     2.3e-11 eV/nm
analytic D0 at L (x,y,z)          -5.002, -5.002, -5.002 eV/nm
test wavevector                   0.010 1/nm
[110] full, law at Delta  9.0604, 9.0604 eV/nm
[100] full, law at Delta  0.0000, 0.0000 eV/nm
[111] full, law at Delta  10.4621, 10.4621 eV/nm
[1-11] full, law at Delta  10.4621, 10.4621 eV/nm
[123] full, law at Delta  9.0604, 9.0604 eV/nm
largest deviation, Delta and L    8.6e-06, 7.0e-02 eV/nm
potential ratio, q/2 to q         1.000000
phonon energy, mass (inputs)      63 meV, 28 u
relative amplitude per cell       4.868 pm
[100] g all modes, LO only   0.000, 0.000 meV
[110] g all modes, LO only   44.106, 0.000 meV
[111] g all modes, LO only   50.929, 50.929 meV
silicon masses long., trans., DOS 0.92, 0.19, 0.321 m_e
electron energy, temperature      0.10 eV, 300 K
phonon occupation                 0.0958
emission rate, formula            7.780e+10 1/s
emission rate, sampled            7.742e+10 1/s
emission q (isotropic mass): min, typical, max  0.360, 1.075, 1.477 1/nm
[100] coupling at typical q    0.000 eV/nm
[110] coupling at typical q    8.874 eV/nm
[111] coupling at typical q    10.407 eV/nm
mean p^2: isotropic, real masses  0.2000, 0.1758
screening wavevector, 1e17 cm^-3  0.0985 1/nm
rate factor, classical small-q screening (overstates loss)  0.9834
quadrupole phonon shift, [111]    0.04785 meV at typical q
ALL CHECKS PASSED
```
